# How much of a molecular beam scatters before reaching the wafer?: a program that tests the result

```python
"""
Result under test: a beam molecule with mean free path lam has the chance
f = 1 - exp(-L/lam) of colliding on a path L; lam = 5 m and L = 20 cm
give about 4 per cent.
Symbols: n gas density, sigma cross section, g relative speed,
C6 coefficient of the attraction -C6/r^6, b impact parameter,
theta laboratory deflection of the beam atom, E beam-atom energy.
Example: Mg beam in O2 gas (growth of MgO); rough typical parameters.
The program also sizes effects that the simple estimate neglects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import erf

rng = np.random.default_rng(12345)
kB = const.k
eV = const.e
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]

# Inputs in SI units
lam = 5.0
path = 0.20
p_torr = 1e-5
T_gas = 300.0
T_cell = 600.0
m_beam = 24.305 * const.atomic_mass
m_gas = 31.998 * const.atomic_mass
r_open = 0.01
r_wafer = 0.025
flux = 1e14 * 1e4
C6_eVnm6 = 9.0e-5


def hit_fraction(depth):
    return -np.expm1(-depth)


def multiple_fraction(depth):
    return 1 - (1 + depth) * np.exp(-depth)


# Collision chance from randomly placed scatterers around a straight path
def random_scatterers(number, area_ratio, trials, chunk):
    radius2 = area_ratio / np.pi
    once = twice = 0
    for _ in range(trials // chunk):
        x = rng.random((chunk, number)) - 0.5
        y = rng.random((chunk, number)) - 0.5
        hits = np.count_nonzero(x * x + y * y < radius2, axis=1)
        once += np.count_nonzero(hits >= 1)
        twice += np.count_nonzero(hits >= 2)
    return once / trials, twice / trials


depth = path / lam
f_main = hit_fraction(depth)
f_double = multiple_fraction(depth)
trials_thin = 1_000_000
mc_thin, _ = random_scatterers(20, depth / 20, trials_thin, 50_000)
err_thin = np.sqrt(f_main * (1 - f_main) / trials_thin)
assert abs(mc_thin - f_main) < 4.5 * err_thin
mc_thick, mc_thick2 = random_scatterers(1000, 0.001, 20_000, 1000)
assert abs(mc_thick - hit_fraction(1.0)) < 0.016
assert abs(mc_thick2 - multiple_fraction(1.0)) < 0.016
assert 0 < depth - f_main < depth**2 / 2
assert round(100 * f_main) == 4

# Cross section implied by the gas's own mean free path
n_gas = p_torr * const.torr / (kB * T_gas)
sigma = 1 / (np.sqrt(2) * n_gas * lam)
diameter = np.sqrt(sigma / np.pi)


def mean_relative_speed(v, a):
    s = v / a
    return a * (np.exp(-s*s) / np.sqrt(np.pi)
                + (s + 0.5 / s) * erf(s))


# Collision rate from moving molecules; unit radius, unit gas speed a
v_test, half_box, count, total = 1.5, 7.5, 0, 3_000_000
for _ in range(10):
    size = total // 10
    pos = rng.uniform(-half_box, half_box, (size, 3))
    vel = rng.normal(0, np.sqrt(0.5), (size, 3))
    vel[:, 0] -= v_test
    tau = -np.sum(pos * vel, axis=1) / np.sum(vel**2, axis=1)
    near = pos + vel * np.clip(tau, 0, 1)[:, None]
    outside = np.sum(pos**2, axis=1) > 1
    count += np.count_nonzero(outside & (np.sum(near**2, axis=1) < 1))
g_counted = count * (2 * half_box)**3 / (total * np.pi)
assert abs(g_counted / mean_relative_speed(v_test, 1.0) - 1) < 0.06

# Thermal average of relative speed must give the factor sqrt(2)
g_thermal = quad(lambda v: 4 / np.sqrt(np.pi) * v*v * np.exp(-v*v)
                 * mean_relative_speed(v, 1.0), 1e-9, 10)[0]
ratio_thermal = g_thermal / (2 / np.sqrt(np.pi))
assert abs(ratio_thermal - np.sqrt(2)) < 1e-6

# Effusive beam: Maxwell density times speed gives the flux weight
a_gas = np.sqrt(2 * kB * T_gas / m_gas)
beta = np.sqrt(2 * kB * T_cell / m_beam)


def flux_average(function):
    top = quad(lambda w: w**3 * np.exp(-w*w) * function(beta * w),
               1e-8, 10)[0]
    bottom = quad(lambda w: w**3 * np.exp(-w*w), 1e-8, 10)[0]
    return top / bottom


E_beam = 2 * kB * T_cell
E_quad = flux_average(lambda v: 0.5 * m_beam * v * v)
assert abs(E_quad / E_beam - 1) < 1e-6
v_beam = np.sqrt(2 * E_beam / m_beam)
f_speed = flux_average(lambda v: hit_fraction(
    path * n_gas * sigma * mean_relative_speed(v, a_gas) / v))
lam_beam = v_beam / (n_gas * sigma * mean_relative_speed(v_beam, a_gas))

# Soft collisions, in atomic units
C6 = C6_eVnm6 * eV * 1e-54 / (hartree * bohr**6)
E_au = E_beam / hartree
m_au = m_beam / const.m_e
momentum_au = np.sqrt(2 * m_au * E_au)


def impact_for_angle(theta):
    return (15 * np.pi * C6 / (16 * E_au * theta))**(1 / 6)


def trajectory_angle(b):
    """Two-body motion, gas molecule initially at rest; length unit b."""
    strength = 6 * C6 / (2 * E_au * b**6)

    def motion(t, y):
        sep = y[0:2] - y[4:6]
        acc = -strength * sep / np.dot(sep, sep)**4
        return np.concatenate((y[2:4], acc, y[6:8],
                               -acc * m_beam / m_gas))
    start = [-20, 1, 1, 0, 0, 0, 0, 0]
    end = solve_ivp(motion, (0, 40), start, method="DOP853",
                    rtol=1e-9, atol=1e-11, max_step=0.5).y[:, -1]
    return np.arctan2(-end[3], end[2])


soft = []
# The impulse law is first order, so its error grows with the angle
for theta, tolerance in ((0.1, 0.15), (0.01, 0.03)):
    b = impact_for_angle(theta)
    b_true = brentq(lambda q: trajectory_angle(q) - theta,
                    0.97 * b, 1.15 * b, xtol=1e-5)
    area = np.pi * b**2 * bohr**2
    area_true = np.pi * b_true**2 * bohr**2
    assert abs(area / area_true - 1) < tolerance
    diffraction = 1 / (momentum_au * b)
    assert diffraction < theta
    soft.append((theta, b * bohr, area, area_true, diffraction,
                 hit_fraction(n_gas * area * path),
                 hit_fraction(n_gas * area_true * path)))

# Beam column: sum over opening elements, in units n0 = r_open = 1
z = np.geomspace(1e-5, path / r_open, 1000)
rho = np.geomspace(1e-5, 1, 1000)
kernel = 0.5 * z[:, None] * rho**2 / (z[:, None]**2 + rho**2)**1.5
density = trapezoid(kernel, np.log(rho), axis=1)
column_sum = trapezoid(density * z, np.log(z))
assert abs(column_sum / 0.5 - 1) < 0.03
assert abs(density[-1] * 4 * z[-1]**2 - 1) < 0.01
z_mid = z[600]
density_formula = 0.5 * (1 - z_mid / np.sqrt(z_mid**2 + 1))
assert abs(density[600] / density_formula - 1) < 0.001

v_density = np.sqrt(8 * kB * T_cell / (np.pi * m_beam))
n_wafer = flux / v_density
beam_column = 2 * n_wafer * path**2 / r_open
gas_column = n_gas * path
f_self = hit_fraction(sigma * beam_column)
n_cell = 4 * n_wafer * path**2 / r_open**2
lam_cell = 1 / (np.sqrt(2) * n_cell * sigma)
assert lam_cell > 10 * r_open
edge_path = np.hypot(path, r_wafer)
f_edge = hit_fraction(edge_path / lam)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Given mean free path", lam, "m")
show("Source-to-wafer path", path * 100, "cm")
show("Background pressure", p_torr, "Torr")
show("Ratio path / mean free path", depth)
show("Linear estimate", 100 * depth, "%", ".3f")
show("Scattered fraction, exponential law", 100 * f_main, "%", ".3f")
show("Unscattered fraction", 100 * (1 - f_main), "%", ".3f")
show("Random-scatterer check", 100 * mc_thin, "%", ".3f")
show("Its standard error", 100 * err_thin, "%", ".3f")
show("Two or more collisions", 100 * f_double, "%", ".3f")
for p in (1e-6, 1e-4):
    lam_p = lam * p_torr / p
    show(f"Mean free path at {p:.0e} Torr", lam_p, "m")
    show(f"Scattered at {p:.0e} Torr",
         100 * hit_fraction(path / lam_p), "%", ".2f")
show("Gas temperature", T_gas, "K")
show("Gas density", n_gas, "m^-3")
show("Implied gas-gas cross section", sigma * 1e18, "nm^2")
show("Implied hard-sphere diameter", diameter * 1e9, "nm")
show("Thermal relative speed / mean speed", ratio_thermal, "", ".5f")
show("Mg cell temperature (rough)", T_cell, "K")
show("Mean Mg energy in beam flux", E_beam / eV, "eV")
show("Mg speed at this energy", v_beam, "m/s")
show("Mg mean free path, same cross section", lam_beam, "m")
show("Scattered with beam-speed correction", 100*f_speed, "%", ".2f")
show("C6 for Mg-O2 (rough)", C6_eVnm6, "eV nm^6")
for theta, b, area, area_t, diff, frac, frac_t in soft:
    tag = f"Deflection > {theta:g} rad"
    show(tag + ", impact parameter", b * 1e9, "nm")
    show(tag + ", impulse cross section", area * 1e18, "nm^2")
    show(tag + ", trajectory cross section", area_t * 1e18, "nm^2")
    show(tag + ", diffraction angle", diff, "rad", ".2g")
    show(tag + ", fraction (impulse)", 100 * frac, "%", ".2f")
    show(tag + ", fraction (trajectory)", 100 * frac_t, "%", ".2f")
show("Mg flux at wafer (rough)", flux / 1e4, "cm^-2 s^-1")
show("Cell-opening radius (rough)", r_open * 100, "cm")
show("Mg density at wafer", n_wafer, "m^-3")
show("Beam column / background column", beam_column / gas_column)
show("Self-scattering size estimate", 100 * f_self, "%", ".2f")
show("Mean free path inside cell", lam_cell, "m")
show("Wafer radius", r_wafer * 100, "cm")
show("Path to wafer edge", edge_path * 100, "cm")
show("Scattered on edge path", 100 * f_edge, "%", ".3f")
print("OK")
```

Output:

```
Given mean free path: 5 m
Source-to-wafer path: 20 cm
Background pressure: 1e-05 Torr
Ratio path / mean free path: 0.04
Linear estimate: 4.000 %
Scattered fraction, exponential law: 3.921 %
Unscattered fraction: 96.079 %
Random-scatterer check: 3.921 %
Its standard error: 0.019 %
Two or more collisions: 0.078 %
Mean free path at 1e-06 Torr: 50 m
Scattered at 1e-06 Torr: 0.40 %
Mean free path at 1e-04 Torr: 0.5 m
Scattered at 1e-04 Torr: 32.97 %
Gas temperature: 300 K
Gas density: 3.219e+17 m^-3
Implied gas-gas cross section: 0.4394 nm^2
Implied hard-sphere diameter: 0.374 nm
Thermal relative speed / mean speed: 1.41421
Mg cell temperature (rough): 600 K
Mean Mg energy in beam flux: 0.1034 eV
Mg speed at this energy: 906.1 m/s
Mg mean free path, same cross section: 6.458 m
Scattered with beam-speed correction: 3.27 %
C6 for Mg-O2 (rough): 9e-05 eV nm^6
Deflection > 0.1 rad, impact parameter: 0.543 nm
Deflection > 0.1 rad, impulse cross section: 0.9263 nm^2
Deflection > 0.1 rad, trajectory cross section: 0.9921 nm^2
Deflection > 0.1 rad, diffraction angle: 0.0053 rad
Deflection > 0.1 rad, fraction (impulse): 5.79 %
Deflection > 0.1 rad, fraction (trajectory): 6.19 %
Deflection > 0.01 rad, impact parameter: 0.797 nm
Deflection > 0.01 rad, impulse cross section: 1.996 nm^2
Deflection > 0.01 rad, trajectory cross section: 2.01 nm^2
Deflection > 0.01 rad, diffraction angle: 0.0036 rad
Deflection > 0.01 rad, fraction (impulse): 12.06 %
Deflection > 0.01 rad, fraction (trajectory): 12.14 %
Mg flux at wafer (rough): 1e+14 cm^-2 s^-1
Cell-opening radius (rough): 1 cm
Mg density at wafer: 1.383e+15 m^-3
Beam column / background column: 0.1719
Self-scattering size estimate: 0.48 %
Mean free path inside cell: 0.7272 m
Wafer radius: 2.5 cm
Path to wafer edge: 20.16 cm
Scattered on edge path: 3.951 %
OK
```
